# Central-cell shifts of donor 1s and 2p levels: small-well asymptotics: a numerical check

```python
# Result under test: a spherical well of depth V0 and radius b, added to a
# hydrogenic donor of Bohr radius a, shifts 1s and 2p to first order by
# -V0*P1s and -V0*P2p, where P is the probability of r < b. With x = b/a,
#   P1s = 1 - exp(-2x)(1 + 2x + 2x^2)
#   P2p = 1 - exp(-x)(1 + x + x^2/2 + x^3/6 + x^4/24)
# and P1s/P2p is close to 160/x^2. Lengths are in nm and energies in eV.
# Silicon-like anisotropy and valley interference are sized as corrections.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize

bohr_radius, well_radius, depth = 2.0, 0.2, 1.0
permittivity, mass_t, mass_l = 11.7, 0.19, 0.92
lattice, valley_fraction = 0.543, 0.85
k0 = valley_fraction * 2 * np.pi / lattice
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
h2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
mass = 2 * h2m * permittivity / (coulomb * bohr_radius)
rydberg = coulomb / (2 * permittivity * bohr_radius)
x = well_radius / bohr_radius


def p1s(t):
    return 1 - np.exp(-2*t) * (1 + 2*t + 2*t**2)


def p2p(t):
    return 1 - np.exp(-t) * (1 + t + t**2/2 + t**3/6 + t**4/24)


def ratio(t):
    return p1s(t) / p2p(t)


# Closed forms against quadrature of numerically normalized densities
def population(n, l, t):
    def density(r):
        return r**(2*l + 2) * np.exp(-2*r/n)
    inside = quad(density, 0, t, epsabs=0, epsrel=1e-11)[0]
    return inside / quad(density, 0, np.inf, epsabs=0, epsrel=1e-10)[0]


for t in (0.05, x, 0.5, 2.0):
    assert abs(p1s(t) / population(1, 0, t) - 1) < 1e-6
    assert abs(p2p(t) / population(2, 1, t) - 1) < 1e-6
# Leading law and its first correction; the remainder is of order x^2
assert abs(ratio(x) * x**2 / 160 - (1 - 2*x/3)) < x**2
assert ratio(x) > 1e4
assert np.all(np.diff(ratio(np.linspace(0.03, 1, 100))) < 0)
x_limit = brentq(lambda t: ratio(t) - 1e4, 0.05, 0.5)

# Full solution: match regular and decaying Coulomb functions at the edge.
# Energies here are in effective hartrees and lengths in Bohr radii.
mp.mp.dps = 30


def full_shift(n, l, v, first_order):
    edge, b = mp.mpf(x), 2*l + 2
    start = -mp.mpf(1) / (2*n*n)

    def mismatch(energy):
        k = mp.sqrt(mp.mpc(-2 * (energy + v)))
        q = mp.sqrt(-2 * energy)
        ai, ao = l + 1 - 1/k, l + 1 - 1/q
        zi, zo = 2*k*edge, 2*q*edge
        inner = -k + 2*k*ai/b * (mp.hyp1f1(ai + 1, b + 1, zi)
                                 / mp.hyp1f1(ai, b, zi))
        outer = -q - 2*q*ao * (mp.hyperu(ao + 1, b + 1, zo)
                               / mp.hyperu(ao, b, zo))
        return mp.re(inner) - outer

    guesses = (start - first_order, start - 1.2*first_order)
    return float(start - mp.findroot(mismatch, guesses))


hartree = 2 * rydberg
weak = 1e-3
for n, l, p in ((1, 0, p1s(x)), (2, 1, p2p(x))):
    assert abs(full_shift(n, l, weak, weak*p) / (weak*p) - 1) < 1e-3
v_scaled = depth / hartree
full_1s = hartree * full_shift(1, 0, v_scaled, v_scaled*p1s(x))
full_2p = hartree * full_shift(2, 1, v_scaled, v_scaled*p2p(x))
assert full_1s / full_2p > 1e4
assert abs(full_1s / (depth*p1s(x)) - 1) < 0.3

# Depth at which the well alone binds in the isotropic one-valley model,
# tested by diagonalization in a box. Valley interference lowers this depth.
critical_depth = np.pi**2 / 4 * h2m / (mass * well_radius**2)
step = well_radius / 20.5
r_box = step * np.arange(1, 1500)
hop = h2m / (mass * step**2)


def lowest_in_box(v):
    diagonal = 2*hop - v * (r_box < well_radius)
    return eigh_tridiagonal(diagonal, -hop*np.ones(len(r_box) - 1),
                            select='i', select_range=(0, 0),
                            eigvals_only=True)[0]


assert lowest_in_box(0.9*critical_depth) > 0
assert lowest_in_box(1.1*critical_depth) < 0

# Variational ellipsoidal envelopes with transverse and longitudinal radii.
# They fix the energies better than the densities near the centre, so the
# anisotropic well populations and their ratios are good only to about 5%.
nodes, weights = np.polynomial.legendre.leggauss(60)
u_half, w_half = (nodes + 1) / 2, weights / 2
# name: transverse and longitudinal kinetic shares, mean 1/rho, angular weight
states = {
    '1s': (2/3, 1/3, 1.0, np.ones_like(u_half)),
    '2p0': (2/5, 3/5, 0.5, 3*u_half**2),
    '2p+-': (4/5, 1/5, 0.5, 1.5*(1 - u_half**2)),
}


def ellipsoid(name, mt, ml):
    share_t, share_l, inverse, angular = states[name]

    def energy(logs):
        at, al = np.exp(logs)
        kinetic = h2m * (share_t/(mt*at**2) + share_l/(ml*al**2))
        length = np.sqrt(at**2*(1 - u_half**2) + al**2*u_half**2)
        attraction = inverse * np.sum(w_half * angular / length)
        return (kinetic - coulomb/permittivity*attraction) / rydberg

    guess = np.log([2.5, 1.8] if name == '1s' else [4.0, 3.0])
    best = minimize(energy, guess, method='Nelder-Mead',
                    options={'xatol': 1e-8, 'fatol': 1e-13,
                             'maxiter': 2000})
    return np.exp(best.x), best.fun * rydberg


for name, n in (('1s', 1), ('2p0', 2), ('2p+-', 2)):
    radii, energy = ellipsoid(name, mass, mass)
    assert np.allclose(radii, n*bohr_radius, rtol=1e-4)
    assert abs(energy + rydberg/n**2) < 1e-7

# Well matrix between the states of one level in six valleys, on a grid
# filling the well. Coupling to other levels, as of 2p0 to 1s and 2s, is left out.
gr, wr = np.polynomial.legendre.leggauss(16)
gu, wu = np.polynomial.legendre.leggauss(24)
phi = 2*np.pi*np.arange(32) / 32
R, U, PHI = np.meshgrid((gr + 1)*well_radius/2, gu, phi, indexing='ij')
W = (wr[:, None, None] * well_radius/2 * wu[None, :, None]
     * 2*np.pi/32 * R**2).ravel()
S = np.sqrt(1 - U**2)
xyz = np.array([(R*S*np.cos(PHI)).ravel(), (R*S*np.sin(PHI)).ravel(),
                (R*U).ravel()])


def well_populations(name, radii):
    at, al = radii
    columns = []
    for axis in range(3):
        s, t1, t2 = xyz[axis], xyz[(axis+1) % 3], xyz[(axis+2) % 3]
        rho = np.sqrt((t1**2 + t2**2)/at**2 + s**2/al**2)
        base = np.exp(-rho) / np.sqrt(np.pi*at**2*al)
        factors = {'1s': [1.0], '2p0': [s/al], '2p+-': [t1/at, t2/at]}[name]
        for sign in (1, -1):
            for factor in factors:
                columns.append(factor*base*np.exp(1j*sign*k0*s))
    c = np.array(columns).T
    matrix = c.conj().T @ (W[:, None] * c)
    return matrix[0, 0].real, np.linalg.eigvalsh(matrix)[-1]


iso = {name: well_populations(name, [n*bohr_radius]*2)
       for name, n in (('1s', 1), ('2p0', 2), ('2p+-', 2))}
assert abs(iso['1s'][0]/p1s(x) - 1) < 1e-6
assert abs(iso['2p0'][0]/p2p(x) - 1) < 1e-6
assert abs(iso['2p+-'][0]/p2p(x) - 1) < 1e-6


def interference_density(r):
    # numpy sinc(z) is sin(pi z)/(pi z)
    factor = (1 + np.sinc(2*k0*r/np.pi)
              + 4*np.sinc(np.sqrt(2)*k0*r/np.pi))
    return factor * 4*r**2/bohr_radius**3 * np.exp(-2*r/bohr_radius)


analytic = quad(interference_density, 0, well_radius, epsabs=0)[0]
assert abs(iso['1s'][1]/analytic - 1) < 1e-6

fits = {name: ellipsoid(name, mass_t, mass_l) for name in states}
aniso = {name: well_populations(name, fits[name][0]) for name in states}
assert aniso['1s'][0] / aniso['2p0'][0] < 1e4

# Mean over the well of the bare minus the screened Coulomb attraction.
# If screening is absent only inside the well, continuity at the edge replaces
# 1/r by 1/r - 1/b, and the mean extra attraction is a third of this value.
bare = quad(lambda r: 3*r*coulomb*(1 - 1/permittivity)/well_radius**3,
            0, well_radius)[0]

print(f"Bohr radius: {bohr_radius:.1f} nm")
print(f"well radius: {well_radius:.1f} nm")
print(f"well depth V0 (chosen): {depth:.1f} eV")
print(f"x = well radius / Bohr radius: {x:.2f}")
print(f"relative permittivity (rough): {permittivity:.1f}")
print(f"isotropic effective mass: {mass:.4f} m_e")
print(f"unperturbed 1s binding: {1e3*rydberg:.2f} meV")
print(f"unperturbed 2p binding: {1e3*rydberg/4:.2f} meV")
print(f"P1s, probability in well: {p1s(x):.5e}")
print(f"P2p, probability in well: {p2p(x):.5e}")
print(f"leading P1s = 4x^3/3: {4*x**3/3:.5e}")
print(f"leading P2p = x^5/120: {x**5/120:.5e}")
print(f"first-order 1s shift: {-1e3*depth*p1s(x):.4f} meV")
print(f"first-order 2p shift: {-1e3*depth*p2p(x):.4e} meV")
print(f"first-order 2p shift, converted: {-1e9*depth*p2p(x):.2f} neV")
print(f"shift ratio 1s/2p: {ratio(x):.0f}")
print(f"leading ratio 160/x^2: {160/x**2:.0f}")
print(f"ratio with factor 1-2x/3: {160/x**2*(1-2*x/3):.0f}")
print(f"ratio if 0.2 nm is the diameter: {ratio(x/2):.0f}")
print(f"well radius where ratio is 10000: {x_limit*bohr_radius:.4f} nm")
print(f"full 1s shift at V0: {-1e3*full_1s:.4f} meV")
print(f"full 2p shift at V0: {-1e3*full_2p:.4e} meV")
print(f"full / first-order, 1s: {full_1s/(depth*p1s(x)):.4f}")
print(f"full / first-order, 2p: {full_2p/(depth*p2p(x)):.4f}")
print(f"full shift ratio 1s/2p: {full_1s/full_2p:.0f}")
print(f"depth at which well alone binds, one valley: {critical_depth:.2f} eV")
print(f"mean bare minus screened attraction in well: {bare:.2f} eV")
print(f"transverse, longitudinal mass (rough): {mass_t}, {mass_l} m_e")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"valley position / zone boundary (rough): {valley_fraction:.2f}")
print(f"valley wave number k0: {k0:.3f} 1/nm")
for name in states:
    (at, al), energy = fits[name]
    print(f"anisotropic {name} radii (t, l): {at:.3f}, {al:.3f} nm")
    print(f"anisotropic {name} binding: {-1e3*energy:.2f} meV")
    print(f"anisotropic/isotropic P, {name}: {aniso[name][0]/iso[name][0]:.3f}")
for name in states:
    print(f"largest valley factor, isotropic {name}: "
          f"{iso[name][1]/iso[name][0]:.3f}")
for name in ('2p0', '2p+-'):
    print(f"anisotropic one-valley ratio 1s/{name}: "
          f"{aniso['1s'][0]/aniso[name][0]:.0f}")
    print(f"anisotropic six-valley ratio of largest shifts 1s/{name}: "
          f"{aniso['1s'][1]/aniso[name][1]:.0f}")
print("checks complete")
```

It prints:

```
Bohr radius: 2.0 nm
well radius: 0.2 nm
well depth V0 (chosen): 1.0 eV
x = well radius / Bohr radius: 0.10
relative permittivity (rough): 11.7
isotropic effective mass: 0.3096 m_e
unperturbed 1s binding: 30.77 meV
unperturbed 2p binding: 7.69 meV
P1s, probability in well: 1.14848e-03
P2p, probability in well: 7.66780e-08
leading P1s = 4x^3/3: 1.33333e-03
leading P2p = x^5/120: 8.33333e-08
first-order 1s shift: -1.1485 meV
first-order 2p shift: -7.6678e-05 meV
first-order 2p shift, converted: -76.68 neV
shift ratio 1s/2p: 14978
leading ratio 160/x^2: 16000
ratio with factor 1-2x/3: 14933
ratio if 0.2 nm is the diameter: 61912
well radius where ratio is 10000: 0.2431 nm
full 1s shift at V0: -1.3996 meV
full 2p shift at V0: -7.9281e-05 meV
full / first-order, 1s: 1.2186
full / first-order, 2p: 1.0340
full shift ratio 1s/2p: 17653
depth at which well alone binds, one valley: 7.59 eV
mean bare minus screened attraction in well: 9.88 eV
transverse, longitudinal mass (rough): 0.19, 0.92 m_e
lattice constant (rough): 0.543 nm
valley position / zone boundary (rough): 0.85
valley wave number k0: 9.836 1/nm
anisotropic 1s radii (t, l): 2.436, 1.397 nm
anisotropic 1s binding: 29.61 meV
anisotropic/isotropic P, 1s: 0.959
anisotropic 2p0 radii (t, l): 3.693, 2.227 nm
anisotropic 2p0 binding: 10.89 meV
anisotropic/isotropic P, 2p0: 6.505
anisotropic 2p+- radii (t, l): 5.487, 3.364 nm
anisotropic 2p+- binding: 6.06 meV
anisotropic/isotropic P, 2p+-: 0.340
largest valley factor, isotropic 1s: 2.793
largest valley factor, isotropic 2p0: 2.993
largest valley factor, isotropic 2p+-: 2.385
anisotropic one-valley ratio 1s/2p0: 2208
anisotropic six-valley ratio of largest shifts 1s/2p0: 2081
anisotropic one-valley ratio 1s/2p+-: 42194
anisotropic six-valley ratio of largest shifts 1s/2p+-: 49847
checks complete
```
